# Thickness-fringe spacing in incidence angle for asymmetric Bragg reflections

To turn the fringe spacing of a rocking curve into a film thickness, one must decide which angles enter the conversion. For the 224 reflection of the film treated below, calculated for a beam entering steeply, the mean spacing over four fringes is 41.9 arcsec. The formula for symmetric reflections converts this into 522 nm; the film is 99.7 nm thick. The spacing also limits how coarse the angular step and how broad the wavelength band may be. For this reflection it changes sevenfold when the entrance and exit beams are interchanged.

## Geometry and conditions

A crystalline film of thickness \(t\), measured along its surface normal, is uniform in the plane of the surface. Let \(x\) run along the surface and \(z\) along the outward normal. The incident beam, the diffracted beam and the normal lie in one plane. The incident beam makes the glancing angle \(\omega\) with the surface, and the diffracted beam leaves through the same face at the glancing angle \(\epsilon\). With \(k=2\pi/\lambda\), the wavevectors outside the crystal are

\[
\mathbf k_0=k(\cos\omega,-\sin\omega),\qquad
\mathbf k_h=k(\cos\epsilon,\sin\epsilon). \tag{1}
\]

Their scalar product divided by \(k^2\) is \(\cos\omega\cos\epsilon-\sin\omega\sin\epsilon=\cos(\omega+\epsilon)\). The angle between the beams is therefore

\[
2\theta=\omega+\epsilon. \tag{2}
\]

The direction cosines with respect to the normal, both taken positive, are

\[
\gamma_0=\sin\omega,\qquad \gamma_h=\sin\epsilon. \tag{3}
\]

The sample is rocked, which changes \(\omega\), while a detector with a wide opening accepts the diffracted beam wherever it goes. Scattering is first treated kinematically: each cell sees the undiminished incident wave, and refraction is left out. Both restrictions are examined later.

## What lateral periodicity fixes

The scattered amplitude depends on \(\mathbf q=\mathbf k_h-\mathbf k_0\). Along the surface, the cells repeat many times, and their waves add in phase when \(q_x\) equals the tangential component \(h_x\) of the reciprocal-lattice vector. For an illuminated width \(W\), the spread of \(q_x\) about this value is of order \(2\pi/W\), which is negligible for a wide beam. Hence

\[
k\cos\epsilon=k\cos\omega+h_x. \tag{4}
\]

The exit angle is thus not free: it follows from the incidence angle. Differentiating (4) at fixed \(h_x\) gives \(-\sin\epsilon\,d\epsilon=-\sin\omega\,d\omega\), or

\[
\frac{d\epsilon}{d\omega}=\frac{\gamma_0}{\gamma_h}. \tag{5}
\]

Rocking the sample turns the diffracted beam relative to the surface. The turn is large when the beam enters steeply and leaves at a grazing angle.

## What the thickness fixes

Let the film contain \(N\) cells in depth with period \(d\), so that \(t=Nd\). Their waves form a geometric series:

\[
|S|^2=\left|\sum_{j=0}^{N-1}e^{iq_zdj}\right|^2
=\left|\frac{1-e^{iNq_zd}}{1-e^{iq_zd}}\right|^2
=\frac{\sin^2(Nq_zd/2)}{\sin^2(q_zd/2)}. \tag{6}
\]

The last form follows from \(|1-e^{i\alpha}|^2=2-2\cos\alpha=4\sin^2(\alpha/2)\). Write \(q_z=h_z+u\), where \(h_zd\) is an integer multiple of \(2\pi\) at the reciprocal-lattice point. This multiple changes at most the signs of the sines, and the squares remove the signs:

\[
|S|^2=\frac{\sin^2(ut/2)}{\sin^2(ud/2)}. \tag{7}
\]

At \(u=0\) both sines vanish and the ratio tends to \(N^2\), the main peak. Around it the numerator vanishes alone at

\[
u_m t=2\pi m,\qquad m=\pm1,\pm2,\dots \tag{8}
\]

These are the fringe minima. Neighbouring minima on one side of the peak differ by

\[
\Delta q_z=\frac{2\pi}{t}. \tag{9}
\]

Order \(m=0\) is the peak itself, so the two minima that enclose it are \(4\pi/t\) apart. Counting that gap as one fringe would halve the thickness inferred from it.

## From momentum transfer to incidence angle

By (1), the normal momentum transfer is

\[
q_z=k(\sin\omega+\sin\epsilon). \tag{10}
\]

Both terms change during rocking. With (5),

\[
\frac{dq_z}{d\omega}
=k\left(\cos\omega+\cos\epsilon\,\frac{\sin\omega}{\sin\epsilon}\right)
=k\,\frac{\sin\epsilon\cos\omega+\cos\epsilon\sin\omega}{\sin\epsilon}
=\frac{k\sin2\theta}{\gamma_h}. \tag{11}
\]

The numerator is \(\sin(\omega+\epsilon)\), which is \(\sin2\theta\) by (2). The second term in the bracket comes from the turning of the exit beam; holding \(\epsilon\) fixed would lose it. If the slope changes little over one fringe, then \(\Delta\omega=\Delta q_z/(dq_z/d\omega)\), and (9) with \(k=2\pi/\lambda\) gives

\[
\boxed{\Delta\omega=\frac{2\pi}{t}\,\frac{\lambda\gamma_h}{2\pi\sin2\theta}
=\frac{\lambda\gamma_h}{t\sin2\theta}} \tag{12}
\]

in radians. The exit cosine appears because a grazing exit beam turns rapidly, and its normal component responds strongly to that turn. A small rotation of the sample then covers the momentum interval \(2\pi/t\), and the fringes crowd together.

## The symmetric limit and the exit angle

For planes parallel to the surface, \(h_x=0\). Equation (4) then gives \(\epsilon=\omega=\theta\), so \(\gamma_h=\sin\theta\). Inserting this and \(\sin2\theta=2\sin\theta\cos\theta\) in (12),

\[
\Delta\omega_{\rm sym}=\frac{\lambda\sin\theta}{2t\sin\theta\cos\theta}
=\frac{\lambda}{2t\cos\theta}. \tag{13}
\]

The spacing in exit angle follows from (5) and (12):

\[
\Delta\epsilon=\frac{\gamma_0}{\gamma_h}\Delta\omega
=\frac{\lambda\gamma_0}{t\sin2\theta}. \tag{14}
\]

Interchanging the two beams interchanges (12) and (14). In the symmetric case they coincide.

## One film in three settings

The example has the rough dimensions of a silicon-germanium film with about 20% germanium, strained to match silicon (001). The in-plane lattice period is 0.543 nm, the normal period 0.551 nm, and 181 cells give \(t=99.73\) nm. The wavelength is 0.154 nm, near copper K-alpha.

For 224, the tangential and normal components of the reciprocal-lattice vector divided by \(2\pi\) are \(2\sqrt2/0.543=5.209\) and \(4/0.551=7.260\) nm\(^{-1}\). The length is 8.935 nm\(^{-1}\), and Bragg's law gives

\[
\sin\theta=\frac{0.154\times8.935}{2}=0.688,\qquad \theta=43.47^\circ. \tag{15}
\]

The planes are inclined to the surface by \(\arctan(5.209/7.260)=35.66^\circ\). One setting therefore has \(\omega=43.47^\circ-35.66^\circ=7.81^\circ\) and \(\epsilon=79.13^\circ\). The other has these angles interchanged. The first is called low incidence and the second high incidence.

The common factor is \(\lambda/t=0.154/99.73=1.544\times10^{-3}\) rad, or 318.5 arcsec. Equation (12) gives

\[
\begin{aligned}
\text{224, low incidence:}\quad &318.5\times0.9821/0.9986=313.2\ \text{arcsec},\\
\text{224, high incidence:}\quad &318.5\times0.1359/0.9986=43.3\ \text{arcsec},\\
\text{004, symmetric:}\quad &318.5\times0.5590/0.9270=192.1\ \text{arcsec}.
\end{aligned} \tag{16}
\]

In degrees these are 0.0870, 0.0120 and 0.0534.

A test that does not assume (4) sums the waves from a finite two-dimensional lattice 38.4 µm wide and adds the intensity over exit directions. The spacings of its minima, averaged over orders \(-4\) to \(4\), are 313.24, 43.36 and 192.07 arcsec in the order of (16). Halving the lateral width changes the high-incidence value by 0.02%.

The detector opening can be sized from (12) and (14). The incident beam is fixed in the laboratory, so a stationary detector sees the diffracted beam turn by the change of \(2\theta=\omega+\epsilon\), which is \(\Delta\omega+\Delta\epsilon\) per fringe. At high incidence this is about \(43+313\), or nearly 357 arcsec, so five fringes on one side of the peak require an acceptance of roughly 0.50°. A narrow fixed slit would cut off part of the fringe train.

## Thickness and the cost of the wrong formula

Solving (12) for thickness gives

\[
t=\frac{\lambda\gamma_h}{\Delta\omega\sin2\theta}. \tag{17}
\]

If (13) is applied to an asymmetric reflection instead, the ratio of the inferred to the true thickness is

\[
\frac{t_{\rm sym}}{t}
=\frac{\lambda}{2\Delta\omega\cos\theta}\,
\frac{\Delta\omega\sin2\theta}{\lambda\gamma_h}
=\frac{\sin\theta}{\gamma_h}. \tag{18}
\]

For 224 this is \(0.688/0.9821=0.70\) at low incidence and \(0.688/0.1359=5.06\) at high incidence. The second factor alone would turn 99.7 nm into 505 nm. The opening value of 522 nm is larger because its fringes lie on the low-angle side of the peak, where they are narrower than at the peak.

## Drift of the spacing along the fringe train

This narrowing is a property of the slope (11). Write it as \(g=k(\cos\omega+\cot\epsilon\sin\omega)\). Using \(d(\cot\epsilon)/d\epsilon=-1/\sin^2\epsilon\) and (5),

\[
\frac{dg}{d\omega}
=k\left(-\gamma_0+\cos\omega\cot\epsilon-\frac{\gamma_0^2}{\gamma_h^3}\right). \tag{19}
\]

Since \(\Delta\omega=2\pi/(tg)\), the fractional change of spacing from one fringe to the next is, to leading order,

\[
\eta=-\frac{1}{g}\frac{dg}{d\omega}\,\Delta\omega. \tag{20}
\]

For a steep entrance and a grazing exit, the last term of (19) dominates. Inserting (11) and (12) then gives

\[
\eta\simeq
\frac{\gamma_0^2}{\gamma_h^3}\,
\frac{\gamma_h}{\sin2\theta}\,
\frac{\lambda\gamma_h}{t\sin2\theta}
=\frac{\lambda\gamma_0^2}{t\gamma_h\sin^22\theta}. \tag{21}
\]

At high incidence,

\[
\eta\simeq\frac{1.544\times10^{-3}\times0.9821^2}{0.1359\times0.9986^2}=0.011. \tag{22}
\]

The interval between orders \(-5\) and \(-4\) is centred 4.5 fringes below the peak, so it should be narrower by \(4.5\times1.1\%\), about 5%. Solving (4), (8) and (10) without linearization gives 4.94%.

In the symmetric case the bracket in (19) becomes

\[
\frac{-\sin^2\theta+\cos^2\theta-1}{\sin\theta}=-2\sin\theta, \tag{23}
\]

while \(g=2k\cos\theta\). Thus \(\eta=\tan\theta\,\Delta\omega=6.3\times10^{-4}\) for 004. Over 4.5 fringes this is 0.28%, which agrees with the value found without linearization.

Equation (12) should therefore be used with the local angles: take \(\omega\) at the middle of the measured interval, find \(\epsilon\) from (4), and set \(2\theta=\omega+\epsilon\). The linear relation itself fails when \(|\eta|\) is no longer small. This happens for a sufficiently grazing exit, by (21), and in the symmetric case near backscattering, where \(\tan\theta\) and \(\Delta\omega\) both grow. The vanishing or divergent spacing that (12) gives in these limits is not physical.

## Refraction and multiple scattering

Inside the film the squared wavenumber is \(k^2(1+\chi_0)\), where \(\chi_0\) is the mean susceptibility. The tangential component is continuous at the surface, so the normal component of a beam with external cosine \(\gamma\) becomes

\[
k\sqrt{\gamma^2+\chi_0}\simeq k\left(\gamma+\frac{\chi_0}{2\gamma}\right),
\qquad |\chi_0|\ll\gamma^2. \tag{24}
\]

Adding this correction for both beams changes \(q_z\) by \((k\chi_0/2)(1/\gamma_0+1/\gamma_h)\). To restore the value required by (8), \(\omega\) must shift by

\[
\delta\omega=-\frac{\gamma_h}{k\sin2\theta}\,
\frac{k\chi_0}{2}\left(\frac1{\gamma_0}+\frac1{\gamma_h}\right)
=-\frac{\chi_0(\gamma_0+\gamma_h)}{2\gamma_0\sin2\theta}. \tag{25}
\]

The real part of \(\chi_0\) is \(-1.84\times10^{-5}\), so the shift is towards larger angles. Equation (25) gives 15.6 arcsec at low incidence, 2.2 at high incidence and 4.1 for 004.

A two-beam dynamical calculation includes refraction, absorption, repeated scattering between the two beams, and the silicon substrate. It takes a rough structure-factor ratio of 0.5 and a rough absorption length of 70 µm. Averaged over orders \(-5\) to \(-1\), its minima are shifted from the kinematic ones by 16.1, 2.15 and 4.1 arcsec respectively. The low-incidence value exceeds 15.6 arcsec because these minima lie below the peak, where \(\gamma_0\) is smaller: evaluating (25) at the position of order \(-3\) gives 16.1 arcsec.

A shift common to all fringes leaves their spacing unchanged. The dynamical spacing differs from the kinematic one by 0.05% at low incidence and by less than 0.01% in the other two settings. With local angles, (17) recovers 99.78, 99.81 and 99.73 nm from the dynamical curves, within 0.1% of the thickness put in.

For these minima the kinematic treatment suffices because the film scatters weakly. For polarization perpendicular to the plane of incidence, its calculated peak reflectivity without the substrate is 0.26% for 224 and 0.11% for 004. When that reflectivity is no longer small compared with one, the incident wave is depleted within the film, and (8) cannot be assumed near the peak.

The substrate sets a separate limit. With the lattice periods assumed here, its peak lies about 10.7 fringes above the film peak. This number is sensitive to the rough input: a normal period smaller by 0.001 nm, at the same thickness, would lower it by about 1.3. On passing it, the substrate wave changes sign relative to the film wave, and the minima move by about half a fringe from the positions in (8). An interval used in (17) should therefore not span the substrate peak. It should also keep clear of it: the substrate wave varies rapidly there and displaces the nearest minima, so that the fringe interval next to the peak, on either side, gives a thickness about 4% too large in this example.

## Whether the fringes can be resolved

A spread of wavelength blurs the curve. At a fixed point of reciprocal space, \(\sin\theta\) is proportional to \(\lambda\), so \(\cos\theta\,d\theta=\sin\theta\,d\lambda/\lambda\). The inclination of the scattering vector to the normal is fixed, hence \(d\omega=d\theta\) and

\[
d\omega=\tan\theta\,\frac{d\lambda}{\lambda}. \tag{26}
\]

This blur is the same for both 224 settings, although their fringe spacings differ by a factor of 7.2. A rough relative spread of \(1.5\times10^{-4}\) gives 29.3 arcsec. Combined in quadrature with an independent beam divergence of 12 arcsec, also rough, the full width at half maximum is 31.7 arcsec.

If the blur is Gaussian with standard deviation \(\sigma\), averaging a fringe oscillation \(\cos(2\pi\omega/\Delta\omega)\) multiplies its amplitude by

\[
C=\exp\left(-\frac{2\pi^2\sigma^2}{\Delta\omega^2}\right). \tag{27}
\]

This follows from the Gaussian average \(\langle\cos ax\rangle=e^{-a^2\sigma^2/2}\) with \(a=2\pi/\Delta\omega\). Here \(\sigma=31.7/2.355=13.5\) arcsec. With the spacings in (16), the remaining contrast is 0.96 at low incidence but 0.15 at high incidence. In the latter setting it is lower still, about 0.13, for the narrower fringes between orders \(-5\) and \(-1\). For this film, with the same beam in both settings, low incidence is the better choice for measuring thickness. High incidence would need a narrower wavelength band.

## Relation to real films

The lattice periods and thickness are reasonable for strained silicon-germanium, but they are rough inputs, not measurements. At this composition a 100 nm film exceeds the equilibrium critical thickness, so full strain presumes metastable growth. Relaxation through dislocations would change \(h_x\) and break the assumed lateral uniformity. Graded interfaces and wafer bending are also outside the model.

Real films vary in thickness across the illuminated area. By (8) and (12), minimum \(m\) lies about \(m\Delta\omega\) from the peak, so a small relative variation \(\delta t/t\) moves it by \(m\Delta\omega\,\delta t/t\) in magnitude. A variation of 2% would move the fifth minimum by a tenth of a fringe. At low incidence the beam's footprint is \(1/\gamma_0=7.4\) times its height, so more of the wafer contributes to this average than at high incidence with the same beam. The numerical output lists the remaining values for the three settings.

## Values computed for the example and the checks

```
wavelength (nm): 0.154
in-plane lattice period, rough (nm): 0.543
normal lattice period, rough (nm): 0.551
number of cells in depth: 181
film thickness (nm): 99.73
absorption length, rough (um): 70
structure-factor ratio, rough: 0.50
beam divergence, rough (arcsec): 12
relative wavelength spread, rough: 1.5e-04
film susceptibility, real part: -1.84e-05
lateral width of lattice sum (um): 38.4
columns: 004 | 224 low incidence | 224 high incidence
Bragg angle theta (deg): 33.99  43.47  43.47
incidence angle (deg): 33.99  7.81  79.13
exit angle (deg): 33.99  79.13  7.81
incidence direction cosine: 0.5590  0.1359  0.9821
exit direction cosine: 0.5590  0.9821  0.1359
sin(2 theta): 0.9270  0.9986  0.9986
fringe spacing, formula (arcsec): 192.06  313.24  43.35
fringe spacing, formula (deg): 0.0534  0.0870  0.0120
fringe spacing, lattice sum (arcsec): 192.07  313.24  43.36
symmetric formula (arcsec): 192.06  219.44  219.44
spacing in exit angle (arcsec): 192.06  43.35  313.24
spacing, dynamical, orders -5 to -1 (arcsec): 191.70  313.13  41.92
dynamical change of spacing (%): 0.000  -0.052  0.007
shift of minima, dynamical - kinematic (arcsec): 4.09  16.09  2.15
spacing of orders -5,-4 against formula (%): -0.28  0.03  -4.94
peak reflectivity of film alone: 0.00112  0.00261  0.00261
thickness recovered, local formula (nm): 99.73  99.78  99.81
thickness from symmetric formula (nm): 99.9  69.9  522.0
blur by wavelength spread (arcsec): 20.9  29.3  29.3
total blur (arcsec): 24.1  31.7  31.7
fringe contrast left after blur: 0.946  0.964  0.149
224 high: spacing shift at half lateral width (%): 0.019
```
